# Two-electron donor-acceptor stabilisation with nonorthogonal orbitals: verification in Python

```python
"""
Result under test: two electrons in donor orbital d, next to an empty acceptor
orbital a with overlap S = <d|a>, are stabilised to leading order by
    dE = -2 beta^2 / gap,     beta = H_da - e_d S,
e_d = H_dd, e_a = H_aa. For a fixed one-electron H the gap is e_a - e_d.
With explicit electron repulsion H becomes the Fock operator F of the unrelaxed
complex and the gap becomes the singlet charge-transfer excitation energy.
Molecular example: NH3 (donor) and planar AlH3 (acceptor), HF/6-31G*.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, sqrtm
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp, ao2mo, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
KJ = const.e * const.N_A / 1000.0      # kJ/mol per eV

# ---------- small-coupling limit of the generalised eigenproblem ----------
e_d, e_a, t = -10.0, -2.0, 0.05        # eV, eV, scale of coupling and overlap
h_da, s_da = -3.0 * t, 0.2 * t
gap = e_a - e_d
beta = h_da - e_d * s_da
H = np.array([[e_d, h_da], [h_da, e_a]])
M = np.array([[1.0, s_da], [s_da, 1.0]])
levels, vectors = eigh(H, M)
lowering = e_d - levels[0]
leading = beta**2 / gap
relative = lowering / leading - 1
predicted = 2 * beta * s_da / gap - beta**2 / gap**2
assert abs(relative - predicted) < 0.01 * abs(predicted)
mixing = vectors[1, 0] / vectors[0, 0]
assert abs(mixing / (-beta / gap) - 1) < 2e-3
# couplings that use the acceptor energy or the mean energy must fail
wrong_acceptor = (h_da - e_a * s_da)**2 / gap / lowering
wrong_mean = (h_da - 0.5 * (e_a + e_d) * s_da)**2 / gap / lowering
assert wrong_acceptor > 2 and wrong_mean > 2
# symmetric orthogonalisation: level shift plus second-order coupling term
root = np.linalg.inv(np.real(sqrtm(M)))
L = root @ H @ root
shift = L[0, 0] - e_d
second = -L[0, 1]**2 / gap
assert abs(L[0, 1] / (beta - s_da * gap / 2) - 1) < 5e-3
assert abs(shift / (-s_da * beta + s_da**2 * gap / 4) - 1) < 5e-3
assert abs((shift + second) / (-leading) - 1) < 2e-2
print("MODEL: e_d = %.1f eV, e_a = %.1f eV" % (e_d, e_a))
print("H_da = %.3f eV, S = %.3f, beta = %.3f eV" % (h_da, s_da, beta))
print("one-electron lowering, secular: %.6f meV" % (1000 * lowering))
print("one-electron lowering, leading: %.6f meV" % (1000 * leading))
print("mixing a/d: %.6f, -beta/gap: %.6f" % (mixing, -beta / gap))
print("overestimate factor using e_a: %.2f, mean: %.2f"
      % (wrong_acceptor, wrong_mean))
print("symmetric orthog.: coupling %.4f eV" % L[0, 1])
print("  donor shift %.4f meV, coupling term %.4f meV"
      % (1000 * shift, 1000 * second))

# ---------- two wells on a grid: beta = V_da - S V_dd ----------
x = np.linspace(-15, 15, 601)
dx = x[1] - x[0]
kinetic = (np.diag(np.full(x.size, 1 / dx**2))
           - np.diag(np.full(x.size - 1, 0.5 / dx**2), 1)
           - np.diag(np.full(x.size - 1, 0.5 / dx**2), -1))
v_donor = -1.0 * np.exp(-(x + 1.5)**2)
v_acceptor = -0.5 * np.exp(-(x - 1.5)**2)
d = eigh(kinetic + np.diag(v_donor), subset_by_index=[0, 0])[1][:, 0]
a = eigh(kinetic + np.diag(v_acceptor), subset_by_index=[0, 0])[1][:, 0]
a = a * np.sign(d @ a)
H_grid = kinetic + np.diag(v_donor + v_acceptor)
beta_full = d @ H_grid @ a - (d @ H_grid @ d) * (d @ a)
beta_pot = d @ (v_acceptor * a) - (d @ a) * (d @ (v_acceptor * d))
assert abs(beta_full - beta_pot) < 1e-9
print("GRID WELLS: beta from H %.6f eV, from V %.6f eV"
      % (beta_full * EV, beta_pot * EV))

# ---------- ammonia and alane ----------
BASIS = "6-31g*"
NH, TILT, ALH = 1.01, np.radians(68.0), 1.60   # angstrom, radian, angstrom


def ammonia():
    atoms = [("N", (0.0, 0.0, 0.0))]
    for phi in np.radians([0, 120, 240]):
        atoms.append(("H", (NH * np.sin(TILT) * np.cos(phi),
                            NH * np.sin(TILT) * np.sin(phi),
                            -NH * np.cos(TILT))))
    return atoms


def alane(distance, bend_degrees=0.0):
    bend = np.radians(bend_degrees)
    atoms = [("Al", (0.0, 0.0, distance))]
    for phi in np.radians([60, 180, 300]):
        atoms.append(("H", (ALH * np.cos(bend) * np.cos(phi),
                            ALH * np.cos(bend) * np.sin(phi),
                            distance + ALH * np.sin(bend))))
    return atoms


def ghosts(atoms):
    return [("ghost-" + name, place) for name, place in atoms]


def molecule(atoms):
    return gto.M(atom=atoms, basis=BASIS, unit="Angstrom", verbose=0)


def hartree_fock(atoms):
    mf = scf.RHF(molecule(atoms))
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


donor = hartree_fock(ammonia())
acceptor = hartree_fock(alane(0.0))
n_d, n_a = donor.mol.nelectron // 2, acceptor.mol.nelectron // 2
lumo = acceptor.mo_coeff[:, n_a]
al_s = [i for i, label in enumerate(acceptor.mol.ao_labels(fmt=None))
        if label[1] == "Al" and label[2].endswith("s")]
assert len(al_s) > 0 and np.max(np.abs(lumo[al_s])) < 1e-4


def pair_model(distance):
    """Donor pair and acceptor orbital in the field of all frozen orbitals."""
    mol = molecule(ammonia() + alane(distance))
    mf = scf.RHF(mol)
    overlap = mol.intor("int1e_ovlp")
    split = donor.mol.nao
    assert split + acceptor.mol.nao == mol.nao

    def embed(columns, on_donor):
        full = np.zeros((mol.nao, columns.shape[1]))
        if on_donor:
            full[:split] = columns
        else:
            full[split:] = columns
        return full

    core = np.hstack([embed(donor.mo_coeff[:, :n_d - 1], True),
                      embed(acceptor.mo_coeff[:, :n_a], False)])
    p_core = 2 * core @ np.linalg.inv(core.T @ overlap @ core) @ core.T

    def clean(v):
        v = v - 0.5 * p_core @ overlap @ v
        return v / np.sqrt(v @ overlap @ v)

    d = clean(embed(donor.mo_coeff[:, n_d - 1:n_d], True)[:, 0])
    a = clean(embed(acceptor.mo_coeff[:, n_a:n_a + 1], False)[:, 0])
    a = a * np.sign(d @ overlap @ a)
    X = np.column_stack([d, a])
    p_total = p_core + 2 * np.outer(d, d)
    h_bare = mf.get_hcore()
    fock_ao = h_bare + mf.get_veff(mol, p_total)
    F, S2 = X.T @ fock_ao @ X, X.T @ overlap @ X
    S = S2[0, 1]
    beta = F[0, 1] - F[0, 0] * S
    gap = F[1, 1] - F[0, 0]
    one_exact = 2 * (eigh(F, S2)[0][0] - F[0, 0])

    # two-electron Hamiltonian in the full product space of d and a
    h = X.T @ (h_bare + mf.get_veff(mol, p_core)) @ X
    g = ao2mo.kernel(mol, X, compact=False).reshape(2, 2, 2, 2)
    H4 = (np.einsum("ik,jl->ijkl", h, S2) + np.einsum("ik,jl->ijkl", S2, h)
          + g.transpose(0, 2, 1, 3)).reshape(4, 4)
    M4 = np.einsum("ik,jl->ijkl", S2, S2).reshape(4, 4)
    V = np.zeros((4, 2))
    V[0, 0] = 1.0
    V[1, 1] = V[2, 1] = 1 / np.sqrt(2 * (1 + S**2))
    H2, M2 = V.T @ H4 @ V, V.T @ M4 @ V
    e_frozen = mf.energy_tot(p_total)
    assert abs(mf.energy_tot(p_core) + H2[0, 0] - e_frozen) < 1e-6
    W = H2[0, 1] - H2[0, 0] * M2[0, 1]
    assert abs(W - np.sqrt(2 / (1 + S**2)) * beta) < 1e-7
    ct_gap = H2[1, 1] - H2[0, 0]
    ct_exact = eigh(H2, M2)[0][0] - H2[0, 0]

    # same two configurations with the acceptor orthogonalised to the donor
    a_orth = (a - S * d) / np.sqrt(1 - S**2)
    Y = np.column_stack([d, a_orth])
    F_orth = Y.T @ fock_ao @ Y
    g_orth = ao2mo.kernel(mol, Y, compact=False).reshape(2, 2, 2, 2)
    J, K = g_orth[0, 0, 1, 1], g_orth[0, 1, 0, 1]
    gap_orth = F_orth[1, 1] - F_orth[0, 0]
    assert abs(F_orth[0, 1] - beta / np.sqrt(1 - S**2)) < 1e-8
    assert abs(gap_orth - (gap - 2 * beta * S) / (1 - S**2)) < 1e-8
    off = np.sqrt(2) * F_orth[0, 1]
    small = np.array([[0.0, off], [off, gap_orth - J + 2 * K]])
    assert abs(np.linalg.eigvalsh(small)[0] - ct_exact) < 1e-7

    # doubly occupied d + lambda a, energy minimised self-consistently
    def pair_energy(size):
        v = np.array([1.0, -np.sign(beta) * size])
        vv = np.kron(v, v)
        return vv @ H4 @ vv / (vv @ M4 @ vv) - H2[0, 0]

    best = minimize_scalar(pair_energy, bounds=(0, 1.5), method="bounded")
    return dict(S=S, F_da=F[0, 1], e_d=F[0, 0], e_a=F[1, 1], beta=beta,
                gap=gap, one_lead=-2 * beta**2 / gap, one_exact=one_exact,
                ct_gap=ct_gap, ct_lead=-2 * beta**2 / ct_gap,
                ct_exact=ct_exact, J=J, K=K, gap_orth=gap_orth,
                pair_scf=best.fun, e_frozen=e_frozen)


distances = [2.1, 3.0, 4.0, 5.0]
results = [pair_model(R) for R in distances]
near, far = results[0], results[-1]


def error(r, kind):
    return abs(r[kind + "_lead"] / r[kind + "_exact"] - 1)


assert error(far, "one") < 0.02 and error(far, "ct") < 0.05
assert error(far, "one") < error(near, "one")

print("NH3 + AlH3, HF/6-31G*: N-H %.2f A, Al-H %.2f A, tilt %.0f deg"
      % (NH, ALH, np.degrees(TILT)))
for R, r in zip(distances, results):
    print("Al-N %.1f A: S = %.4f, F_da = %.4f eV, beta = %.4f eV"
          % (R, r["S"], r["F_da"] * EV, r["beta"] * EV))
    print("  e_d = %.3f, e_a = %.3f, orbital gap = %.3f, CT gap = %.3f eV"
          % tuple(r[k] * EV for k in ("e_d", "e_a", "gap", "ct_gap")))
    print("  fixed F: leading %.4f eV, 2x2 secular %.4f eV"
          % (r["one_lead"] * EV, r["one_exact"] * EV))
    print("  repulsion: leading %.4f eV, two configurations %.4f eV"
          % (r["ct_lead"] * EV, r["ct_exact"] * EV))
print("At 2.1 A, orthogonalised acceptor:")
print("  gap %.3f eV, J %.3f eV, K %.3f eV"
      % (near["gap_orth"] * EV, near["J"] * EV, near["K"] * EV))
print("Main results at 2.1 A: fixed F %.1f, CT gap %.1f kJ/mol"
      % (near["one_lead"] * EV * KJ, near["ct_lead"] * EV * KJ))

# a common energy shift changes the naive formula but not the physics
r = results[1]
move = 5.0 / EV
F_moved = r["F_da"] + move * r["S"]
beta_moved = F_moved - (r["e_d"] + move) * r["S"]
H_moved = np.array([[r["e_d"] + move, F_moved], [F_moved, r["e_a"] + move]])
M_pair = np.array([[1.0, r["S"]], [r["S"], 1.0]])
exact_moved = 2 * (eigh(H_moved, M_pair)[0][0] - H_moved[0, 0])
naive = [-2 * f**2 / r["gap"] for f in (r["F_da"], F_moved)]
assert abs(exact_moved - r["one_exact"]) < 1e-9
assert abs(beta_moved - r["beta"]) < 1e-10
assert abs(naive[1] - naive[0]) > 0.01 * abs(naive[0])
print("Energy zero moved by %.1f eV at 3.0 A:" % (move * EV))
print("  naive -2 F_da^2/gap: %.4f -> %.4f eV"
      % (naive[0] * EV, naive[1] * EV))

# ---------- effects left out, at 2.1 angstrom ----------
R = distances[0]
whole = hartree_fock(ammonia() + alane(R))
relaxation = whole.e_tot - near["e_frozen"]
assert relaxation <= near["pair_scf"] + 1e-7
frozen = near["e_frozen"] - donor.e_tot - acceptor.e_tot
d_ghost = hartree_fock(ammonia() + ghosts(alane(R)))
a_ghost = hartree_fock(ghosts(ammonia()) + alane(R))
bsse = donor.e_tot + acceptor.e_tot - d_ghost.e_tot - a_ghost.e_tot
hf_binding = whole.e_tot - d_ghost.e_tot - a_ghost.e_tot
correlation = [mp.MP2(m).run().e_corr for m in (whole, d_ghost, a_ghost)]
mp2_part = correlation[0] - correlation[1] - correlation[2]
BEND = 10.0
bent = hartree_fock(ammonia() + alane(R, BEND))
temperature, pressure = 400.0, const.torr


def translational_entropy(mol):
    mass = np.sum(mol.atom_mass_list(isotope_avg=True)) * const.atomic_mass
    kT = const.k * temperature
    states = (2 * np.pi * mass * kT / const.h**2)**1.5 * kT / pressure
    return const.k * (np.log(states) + 2.5)


entropy_loss = (translational_entropy(donor.mol)
                + translational_entropy(acceptor.mol)
                - translational_entropy(whole.mol))
print("LEFT OUT, at 2.1 A:")
print("  self-consistent pair lowering: %.3f eV" % (near["pair_scf"] * EV))
print("  relaxation of all orbitals: %.3f eV" % (relaxation * EV))
print("  frozen-fragment interaction: %.3f eV" % (frozen * EV))
print("  basis superposition (HF): %.3f eV" % (bsse * EV))
print("  HF interaction, counterpoise: %.3f eV" % (hf_binding * EV))
print("  MP2 correlation part, counterpoise: %.3f eV" % (mp2_part * EV))
print("  bending AlH3 by %.0f deg changes HF energy: %.3f eV"
      % (BEND, (bent.e_tot - whole.e_tot) * EV))
print("  T x translational entropy loss, %.0f K, %.0f Torr: %.3f eV"
      % (temperature, pressure / const.torr,
         temperature * entropy_loss / const.e))
print("done: every assertion held")
```

It prints:

```
MODEL: e_d = -10.0 eV, e_a = -2.0 eV
H_da = -0.150 eV, S = 0.010, beta = -0.050 eV
one-electron lowering, secular: 0.312449 meV
one-electron lowering, leading: 0.312500 meV
mixing a/d: 0.006249, -beta/gap: 0.006250
overestimate factor using e_a: 6.76, mean: 3.24
symmetric orthog.: coupling -0.0900 eV
  donor shift 0.7001 meV, coupling term -1.0127 meV
GRID WELLS: beta from H -0.958746 eV, from V -0.958746 eV
NH3 + AlH3, HF/6-31G*: N-H 1.01 A, Al-H 1.60 A, tilt 68 deg
Al-N 2.1 A: S = 0.2649, F_da = -4.5919 eV, beta = -0.8089 eV
  e_d = -14.283, e_a = 1.724, orbital gap = 16.007, CT gap = 9.722 eV
  fixed F: leading -0.0817 eV, 2x2 secular -0.0794 eV
  repulsion: leading -0.1346 eV, two configurations -0.1151 eV
Al-N 3.0 A: S = 0.2285, F_da = -3.4613 eV, beta = -0.6210 eV
  e_d = -12.428, e_a = 1.294, orbital gap = 13.722, CT gap = 8.378 eV
  fixed F: leading -0.0562 eV, 2x2 secular -0.0550 eV
  repulsion: leading -0.0921 eV, two configurations -0.0815 eV
Al-N 4.0 A: S = 0.1214, F_da = -1.8062 eV, beta = -0.3684 eV
  e_d = -11.844, e_a = 1.316, orbital gap = 13.160, CT gap = 8.960 eV
  fixed F: leading -0.0206 eV, 2x2 secular -0.0205 eV
  repulsion: leading -0.0303 eV, two configurations -0.0292 eV
Al-N 5.0 A: S = 0.0437, F_da = -0.6898 eV, beta = -0.1811 eV
  e_d = -11.644, e_a = 1.223, orbital gap = 12.867, CT gap = 9.603 eV
  fixed F: leading -0.0051 eV, 2x2 secular -0.0051 eV
  repulsion: leading -0.0068 eV, two configurations -0.0068 eV
At 2.1 A, orthogonalised acceptor:
  gap 17.675 eV, J 6.270 eV, K 0.352 eV
Main results at 2.1 A: fixed F -7.9, CT gap -13.0 kJ/mol
Energy zero moved by 5.0 eV at 3.0 A:
  naive -2 F_da^2/gap: -1.7462 -> -0.7836 eV
LEFT OUT, at 2.1 A:
  self-consistent pair lowering: -0.110 eV
  relaxation of all orbitals: -0.685 eV
  frozen-fragment interaction: -0.353 eV
  basis superposition (HF): 0.137 eV
  HF interaction, counterpoise: -0.901 eV
  MP2 correlation part, counterpoise: -0.084 eV
  bending AlH3 by 10 deg changes HF energy: -0.246 eV
  T x translational entropy loss, 400 K, 1 Torr: 0.828 eV
done: every assertion held
```
